# When the 45-Degree Torque Gives the Uniaxial Anisotropy Energy

In a model magnetic layer, turning the magnetization from the layer normal into the plane costs 0.602171 meV per atom. The slope of the energy at the single angle of 45° is 0.602160 meV per atom and per radian. These two quantities have different definitions, yet they differ by 11 neV, or 2 parts in \(10^5\) of the energy difference. With spin-orbit coupling eight times stronger and every other parameter unchanged, the mismatch grows to 3%. Why is one slope so nearly a whole energy difference, and what sets the error?

## 1. The simplest case

Let \(\theta\) be the angle between the magnetization and the layer normal \(z\), with the azimuth \(\phi\) held fixed. Define

\[
\Delta E=E(90^\circ)-E(0),\qquad T(\theta)=\frac{dE}{d\theta}.
\]

The restoring torque of mechanics is \(-T\); I call \(T\) the torque for short. A positive \(\Delta E\) means that the normal is lower in energy than the plane.

For \(E=E_0+K_1\sin^2\theta\),

\[
T=2K_1\sin\theta\cos\theta=K_1\sin2\theta .
\]

At 45° this is \(K_1\), which is also \(\Delta E\). This could be an accident of the simplest law, so add the next term, \(K_2\sin^4\theta\). Its slope is

\[
4K_2\sin^3\theta\cos\theta=2K_2\sin2\theta\,\sin^2\theta .
\]

At 45°, \(\sin2\theta=1\) and \(\sin^2\theta=1/2\), so the slope is \(K_2\). The term also adds \(K_2\) to \(\Delta E\). The equality therefore holds exactly through fourth order in \(\sin\theta\), for any size or sign of the two constants.

No other single angle does this. Suppose \(c\,T(\theta)=K_1+K_2\) for all \(K_1,K_2\). Comparing coefficients gives

\[
c\sin2\theta=1,\qquad 2c\sin2\theta\,\sin^2\theta=1 .
\]

Dividing the second by the first gives \(\sin^2\theta=1/2\). Between 0 and 90° this means \(\theta=45^\circ\), and then \(c=1\).

## 2. All even orders: a midpoint rule

Put \(s=\sin^2\theta\) and

\[
E=E_0+K_1s+K_2s^2+K_3s^3+K_4s^4+\dots
\]

This form assumes a smooth energy that is unchanged under \(\theta\to-\theta\) and \(\theta\to180^\circ-\theta\) at fixed azimuth. A twofold axis along \(z\) gives the first symmetry. Time reversal, which makes opposite magnetizations equal in energy, then gives the second.

Since \(ds/d\theta=\sin2\theta\),

\[
T=\sin2\theta\,g(s),\qquad g=\frac{dE}{ds},\qquad
\Delta E=\int_0^1 g(s)\,ds .
\]

At 45°, \(T=g(1/2)\). The torque method replaces an integral by the integrand at its midpoint, which is exact when \(g\) is linear, that is, when \(E\) is quadratic in \(s\).

For one term \(K_ns^n\), \(g(1/2)=nK_n/2^{n-1}\), while the integral is \(K_n\). Hence

\[
T(45^\circ)-\Delta E=\sum_n\left(\frac{n}{2^{n-1}}-1\right)K_n
=-\frac{K_3}{4}-\frac{K_4}{2}-\frac{11K_5}{16}-\dots
\]

If the series ends at sixth order, the error is \(-K_3/4\), and the equality fails whenever \(K_3\ne0\). If higher terms are present, they may add to this error or cancel it.

The error can also be written without a series. Expand \(g\) about the midpoint:

\[
g(s)=g(\tfrac12)+g'(\tfrac12)(s-\tfrac12)+\tfrac12g''(\sigma)(s-\tfrac12)^2,
\]

where \(\sigma\) lies between \(s\) and 1/2. On integration the linear term vanishes. The quadratic weight is positive, with \(\int_0^1(s-\frac12)^2ds=1/12\), so the mean-value theorem gives

\[
\Delta E-T(45^\circ)=\frac{g''(s_*)}{24}=\frac{E'''(s_*)}{24}
\]

for some \(s_*\) in the interval, with primes denoting derivatives in \(s\). For a sixth-order energy \(E'''=6K_3\), which returns \(K_3/4\).

**A limit on the symmetry.** A layer with a threefold axis but no twofold axis along \(z\) may have the fourth-order term \(A\sin^3\theta\cos\theta\cos3\phi\). It vanishes at both ends of the path, but its slope at 45° is

\[
A\cos3\phi\,(3\sin^2\theta\cos^2\theta-\sin^4\theta)
=A\cos3\phi\left(\tfrac34-\tfrac14\right)=\tfrac12A\cos3\phi .
\]

The equality then fails already at fourth order, unless the azimuth is chosen so that \(\cos3\phi=0\).

## 3. The torque from electronic states

Consider electrons in a fixed orbital Hamiltonian \(h\), with an exchange field of fixed size along the unit vector \(\mathbf n\):

\[
H=h-\Delta_x\,\mathbf n\cdot\mathbf S+\xi\,\mathbf L\cdot\mathbf S .
\]

Here \(\mathbf L\) and \(\mathbf S\) are in units of \(\hbar\), \(\Delta_x\) is the exchange splitting and \(\xi\) the spin-orbit coupling. Holding \(h\) and \(\Delta_x\) fixed leaves out their self-consistent response to the rotation.

Let \(\rho\) be the in-plane direction at the chosen azimuth and \(e=z\times\rho\) the rotation axis. Then

\[
\mathbf n=\sin\theta\,\boldsymbol\rho+\cos\theta\,\mathbf z,\qquad
\frac{\partial H}{\partial\theta}=-\Delta_x(\cos\theta\,S_\rho-\sin\theta\,S_z).
\]

For a normalized eigenstate, the slope of its energy is \(\langle\partial H/\partial\theta\rangle\). To express this through the spin-orbit term, use \([S_e,S_z]=iS_\rho\) and \([S_e,S_\rho]=-iS_z\). They give

\[
i[S_e,-\Delta_x\mathbf n\cdot\mathbf S]
=\Delta_x(\cos\theta\,S_\rho-\sin\theta\,S_z)
=-\frac{\partial H}{\partial\theta},
\]

\[
i[S_e,\xi\mathbf L\cdot\mathbf S]=\xi(L_\rho S_z-L_zS_\rho).
\]

The orbital part \(h\) commutes with spin, and \(\langle i[S_e,H]\rangle=0\) in an eigenstate. The two commutators therefore have opposite expectation values, and

\[
T=\xi\sum_i f_i\,\langle i|L_\rho S_z-L_zS_\rho|i\rangle ,
\]

with \(f_i\) the occupations.

At finite temperature and fixed electron number \(N\), the same sum is the slope of the free energy \(F=\mu N+\Omega\). The derivative of \(F\) with respect to the chemical potential \(\mu\) is \(N-\sum_if_i=0\), and the derivative of the grand potential \(\Omega\) with respect to a level energy is \(f_i\). Only the level slopes remain.

## 4. A closed d-shell

The example has one d-shell per atom in fourfold symmetry. The levels are 0 eV for the pair xz/yz, 0.4 eV for xy, 1.2 eV for \(z^2\) and 1.4 eV for \(x^2-y^2\). The exchange splitting is 2.0 eV and \(\xi=0.06\) eV. Eight electrons fill all five majority-spin states and the minority-spin xz, yz and xy states. The smallest gap along the path is 0.80 eV.

Second-order perturbation theory shows where the anisotropy comes from. An empty minority orbital \(u\) mixes with an occupied orbital \(o\) of either spin. For real orbitals the matrix element of \(\mathbf L\) is \(i\boldsymbol\Lambda\), with \(\boldsymbol\Lambda\) a real vector. The squared element of \(\mathbf L\cdot\mathbf S\) is \(\Lambda_n^2/4\) for equal spins and \((\Lambda^2-\Lambda_n^2)/4\) for opposite spins. With \(D=\varepsilon_u-\varepsilon_o\), the part that depends on direction is

\[
E_2(\mathbf n)=-\frac{\xi^2}{4}\sum_{u,o}\Lambda_n^2
\left(\frac1D-\frac1{D+\Delta_x}\right)+\text{constant}.
\]

Here \(o\) runs over xz, yz and xy. The majority \(z^2\) and \(x^2-y^2\) states add nothing, because \(\mathbf L\) has no element between these two orbitals or within either one.

Along the normal, xy couples to \(x^2-y^2\) with \(\Lambda_z^2=4\) and \(D=1.0\) eV. Along an in-plane axis, the xz/yz pair couples to \(z^2\) with square 3 and \(D=1.2\) eV, and to \(x^2-y^2\) with square 1 and \(D=1.4\) eV. In units of 1/eV,

\[
\text{normal: }4-\frac43=2.667,\qquad
\text{plane: }\frac3{1.2}+\frac1{1.4}-\frac3{3.2}-\frac1{3.4}=1.983 .
\]

Thus \(\Delta E\approx(0.06^2/4)(2.667-1.983)\) eV \(=0.616\) meV. Full diagonalization gives 0.602 meV, so the orders beyond the second lower the estimate by about 2%.

The anisotropy constants can be found from energies alone, without the torque. Interpolating the energy by a fourth-degree polynomial in \(s\), which absorbs the much smaller higher terms, gives \(K_1=0.588809\) meV, \(K_2=0.013318\) meV, \(K_3=44.09\) neV and \(K_4=0.702\) neV. The predicted mismatch is

\[
-\frac{44.09}{4}-\frac{0.702}{2}=-11.02-0.35=-11.37\ \text{neV}.
\]

The last digits of \(K_3\) and \(K_4\) carry the absorbed terms: a polynomial of higher degree gives \(K_3=44.10\), \(K_4=0.690\) and \(K_5=0.005\) neV, with the same predicted mismatch. The torque from the electronic states, minus the energy difference, is also \(-11.37\) neV. This accounts for the opening numbers: the fourth-order term is 2% of \(\Delta E\) but causes no error, while the sixth-order term is tiny.

## 5. Why the sixth-order term is tiny

Keep a gap between filled and empty states, and expand the sum of occupied energies in \(\xi\). Write \(V=\mathbf L\cdot\mathbf S\) and \(G_0(w)=(w-H_0)^{-1}\), where \(H_0\) is \(H\) without spin-orbit coupling. On a contour around the occupied levels, the term of order \(p\) is

\[
E_p=\xi^p\oint\frac{dw}{2\pi i}\,w\,\mathrm{Tr}[G_0(VG_0)^p].
\]

Because \(dG_0/dw=-G_0^2\), the trace equals \(-(1/p)\,d\,\mathrm{Tr}[(VG_0)^p]/dw\). Integration by parts around the closed contour gives

\[
E_p=\frac{\xi^p}{p}\oint\frac{dw}{2\pi i}\,\mathrm{Tr}[(VG_0)^p].
\]

Since \(h\) does not act on spin,

\[
G_0=\frac{P_+}{w-h+\Delta_x/2}+\frac{P_-}{w-h-\Delta_x/2},\qquad
P_\pm=\tfrac12(1\pm2\mathbf n\cdot\mathbf S).
\]

Each \(G_0\) is linear in \(\mathbf n\), so \(E_p\) is a polynomial of degree at most \(p\) in the components of \(\mathbf n\). Time reversal removes odd degrees. With the twofold axis, only even powers of both \(\sin\theta\) and \(\cos\theta\) remain. A term \(s^n\) therefore needs \(p\ge2n\): \(K_3\) starts no earlier than \(\xi^6\), and so does the error of the 45° torque.

As a test, I doubled \(\xi\) from 0.001 to 0.002 eV with all else fixed, using 40-digit arithmetic to resolve the tiny error. The powers found were 2.000 for \(\Delta E\) and 5.999 for \(T(45^\circ)-\Delta E\). In this weak-coupling regime the relative error thus grows as \(\xi^4\).

## 6. Pushing the coupling

Now take \(\xi=0.48\) eV with the same levels, exchange splitting and filling. This is a stress case, not a model of a particular material. The energy difference is 23.19 meV and the 45° torque is 22.45 meV, an error of \(-0.74\) meV, or \(-3.2\%\) of \(\Delta E\).

The sixth-order term alone does not explain this error. Here \(K_3\approx-0.66\) meV and \(K_4\approx1.7\) meV; before rounding, they give

\[
-\frac{K_3}{4}\approx+0.165\ \text{meV},\qquad
-\frac{K_4}{2}\approx-0.83\ \text{meV}.
\]

The eighth-order term outweighs the sixth and reverses the sign. Together they give \(-0.67\) meV, and the remaining \(-0.07\) meV comes from higher terms. The leading power law has also lost its accuracy: scaling 11.37 neV by \(8^6\) would give an error of 3.0 meV in size, about four times the actual one.

There is a second warning in the constants: \(K_1=-0.80\) meV and \(K_2=22.9\) meV. Although \(\Delta E\) is positive, the energy first falls as the magnetization leaves the normal. The first two terms put the minimum at \(s=-K_1/(2K_2)=0.017\), or about 8°. Even a correct \(\Delta E\) does not show that the normal is the easy direction.

**Two torques.** The midpoint picture suggests a better rule. Put \(u=s-1/2\) and sample \(g\) at \(u=\pm d\) with equal weights. Odd powers of \(u\) cancel, and \(u^2\) is integrated correctly if \(d^2=1/12\). The rule is then exact for cubic \(g\), that is, through \(\sin^8\theta\). The sampling points are

\[
\sin^2\theta_{1,2}=\tfrac12\left(1\mp\tfrac1{\sqrt3}\right),\qquad
\theta_1=27.37^\circ,\quad\theta_2=62.63^\circ .
\]

At both angles \(\sin2\theta=2\sqrt{s(1-s)}=\sqrt{2/3}\). Dividing the torques by this factor to recover \(g\) gives

\[
\Delta E\simeq\frac12\sqrt{\frac32}\,[T(\theta_1)+T(\theta_2)].
\]

In the stress case this cuts the error from \(-0.74\) to \(-0.016\) meV. The first failure is at tenth order, where the error is \(-K_5/36\).

## 7. A degenerate pair at the Fermi level

The argument of section 5 needs a gap. Suppose instead that a single minority electron occupies a degenerate xz/yz pair, all other shells being closed and far away. To first order in \(\xi\), the minority spin is \(-\mathbf n/2\). Within the pair only \(L_z\) has nonzero elements, with eigenvalues \(\pm1\), so the levels are \(\pm a\cos\theta\) with \(a=\xi/2\). At zero temperature

\[
E=-a|\cos\theta|=-a\sqrt{1-s},\qquad
\Delta E=a,\qquad T(45^\circ)=\frac a{\sqrt2}.
\]

The torque is 29% too small, however weak the coupling. The energy has a kink at 90°, and its expansion in \(s\) contains all orders with coefficients proportional to the same \(a\).

Temperature softens the kink. With one electron in the pair on average, symmetry puts \(\mu\) midway between the levels, and

\[
F=-2k_BT_e\ln\left[2\cosh\left(x\cos\theta\right)\right]+\text{constant},\qquad
x=\frac{a}{2k_BT_e},
\]

where \(T_e\) is the temperature. For small \(x\), use \(\ln\cosh y=y^2/2-y^4/12+y^6/45-\dots\). The first two terms are harmless. The third contains \(\cos^6\theta=(1-s)^3\), so \(K_3=2k_BT_ex^6/45\) to leading order. Dividing \(-K_3/4\) by the leading \(\Delta F=k_BT_ex^2\) gives a relative error of \(-x^4/90\). For \(\xi=0.06\) eV and \(k_BT_e=25.85\) meV (300 K), \(x=30/51.7=0.58\), and the error is about \(-0.1\%\). Thermal smearing can thus rescue the method for this pair, but only while \(x\) stays below about one: the full expression for \(F\) gives an error of about \(-4\%\) at 100 K and \(-20\%\) at 30 K. If the pair holds exactly one electron rather than one on average, \(x\) is doubled and the error at 300 K is about \(-1\%\).

## 8. Beside a real memory layer

The exchange splitting and spin-orbit coupling are of the size found in iron–cobalt layers, which are used at MgO interfaces in perpendicular tunnel junctions. The sharp levels, however, are not a model of such a metal layer. For a square cell of side 0.287 nm, the 0.602 meV per atom becomes 1.17 mJ/m², comparable with the rough 1 to 2 mJ/m² of good interfaces of this kind. This agreement is no prediction, because the levels were chosen to give that size. One assumption that real metal layers do not meet is that of sharp atomic levels. Giving all orbitals a common band dispersion of half-width 1.0 eV, with 300 K occupations, changes the result from \(+0.602\) to \(-0.467\) meV per atom: the plane now lies lower in energy than the normal. The sign depends on the width chosen: half-widths of 0.5, 0.75 and 2.0 eV give \(+0.10\), \(-0.76\) and \(+0.09\) meV. The sharp-level anisotropy is therefore not a reliable estimate for a metal layer.

For this filling, width and temperature the torque rule itself survives the change. In the broadened case \(T(45^\circ)=-0.46700\) meV against \(\Delta F=-0.46702\) meV on a grid of 48 × 48 wavevectors. The last digits depend on the grid: on 96 × 96 and finer grids both values become \(-0.46706\) meV, a shift of about 0.00005 meV, and the mismatch settles at about 8 parts in \(10^6\). Such agreement is not guaranteed for every metal: with six electrons, the same bands and 100 K occupations, the 45° torque is off by about 2%. An accurate angular rule and an accurate electronic model are separate matters.

Other omissions also matter for a device. The magnetostatic energy favouring the plane is 1.55 mJ/m² for a uniform 1 nm film with the model's moment of 2.0 Bohr magnetons per atom, packed two atoms to a cube of side 0.287 nm (\(\mu_0M\approx2.0\) T). That exceeds the 1.17 mJ/m² of a single interface, so even the sharp-level model would not keep such a film perpendicular without another source of anisotropy. This conclusion belongs to the model's large magnetization: for the roughly 1.6 T of CoFeB the same energy is about 1.0 mJ/m², and real 1 nm CoFeB films on MgO can be perpendicular. By contrast, turning the in-plane end point by 45° in azimuth changes the energy by only 2.2 µeV per atom.

Thermal spin disorder weakens the anisotropy too. For classical spins in a mean field, let \(c\) be the cosine of the angle from the mean direction, with weight \(e^{yc}\). Integration by parts gives \(\langle1-c^2\rangle=2\langle c\rangle/y\), so the second-degree anisotropy is multiplied by

\[
\left\langle\frac{3c^2-1}{2}\right\rangle=1-\frac{3\langle c\rangle}{y}.
\]

An assumed reduced moment \(\langle c\rangle=0.90\) requires \(y\approx10\) and gives a factor of 0.73. Treating all of \(\Delta E\) as second-degree, 0.602 meV falls to about 0.44 meV. This loss is more than ten thousand times larger than the 11 neV error of the 45° torque. The numerical output below lists the values used here.

## Table of computed values

```
T(45)-dE per unit K1..K5: 0, 0, -1/4, -1/2, -11/16
trigonal term: T(45), dE per unit coefficient: 1/2 0
two-angle rule, angles (deg): 27.368 62.632
two-angle rule, weight of each torque: 0.61237
two-angle error per unit K5: -0.02778
d electrons per atom: 8
exchange splitting (eV): 2.00
levels xz/yz, xy, z2, x2-y2 (eV): 0.0 0.4 1.2 1.4
light case: xi (eV): 0.06
light smallest gap (eV): 0.797
light dE (meV/atom): 0.602171
light T(45) (meV/atom): 0.602160
light T(45)-dE (neV/atom): -11.37
light relative error of T(45): -1.889e-05
light K1, K2 (meV/atom): 0.588809 0.013318
light K3, K4 (neV/atom): 44.09 0.702
light -K3/4 (neV/atom): -11.02
light error predicted from all K (neV/atom): -11.37
light two-angle error (neV/atom): -0.00014
strong case: xi (eV): 0.48
strong smallest gap (eV): 0.709
strong dE (meV/atom): 23.187246
strong T(45) (meV/atom): 22.448336
strong T(45)-dE (neV/atom): -7.389e+05
strong relative error of T(45): -3.187e-02
strong K1, K2 (meV/atom): -0.796768 22.913810
strong K3, K4 (neV/atom): -6.604e+05 1.67e+06
strong -K3/4 (neV/atom): 1.651e+05
strong error predicted from all K (neV/atom): -7.389e+05
strong two-angle error (neV/atom): -1.6e+04
power of xi in dE: 2.000
power of xi in T(45)-dE: 5.999
lattice constant (nm): 0.287
light dE per area (mJ/m2): 1.171
band half-width (eV): 1.0, temperature (K): 300
thermal energy kT (meV): 25.85
broadened dF (meV/atom): -0.46702
broadened T(45) (meV/atom): -0.46700
broadened relative error of T(45): -4.081e-05
broadened two-angle estimate (meV/atom): -0.46702
E(90,phi=45)-E(90,phi=0) (neV/atom): -2166
spin moment (Bohr magnetons/atom): 1.999
shape energy, 1.0 nm film (mJ/m2): 1.545
reduced moment assumed for spin disorder: 0.90
factor on second-order anisotropy: 0.730
```
